# Wedged rotating analysers: odd harmonics and the ellipsometric second harmonic: a numerical check

```python
"""Rotating-analyser ellipsometer with a wedged analyser.
Result under test: a once-per-turn factor 1 + m cos(A - phi) acting on
s(A) = 1 + alpha cos 2A + beta sin 2A makes harmonics 1 and 3 but does not
bias z = alpha + i beta when whole turns are analysed. A half-turn record is
biased in proportion to m. Detector curvature biases whole turns only at
second order in the radius R of the circle drawn by the spot.
A: analyser azimuth; P: polariser azimuth; chi: thick side of the wedge from
the transmission axis; Psi, Delta: r_p/r_s = tan(Psi) exp(i Delta).
Lengths on the detector are in mm, film lengths in nm, angles in rad.
Optical constants are rough typical values; time factor exp(-i omega t).
"""
import numpy as np
from scipy.optimize import least_squares

WAVELENGTH, INCIDENCE, POL = 633.0, np.radians(70.0), np.radians(45.0)
N_FILM, N_GE, THICKNESS = 1.46, 5.5 + 0.7j, 50.0
WEDGE, N_WEDGE, DISTANCE, CHI = 1.0e-3, 1.5, 200.0, np.radians(70.0)
CENTRE, WIDTHS = np.array([0.5, 0.3]), np.array([2.0, 3.0])
TURN = 2 * np.pi


def reflection(thickness, interlayer=0.0, substrate=N_GE):
    """r_p and r_s of SiO2 / optional GeO2 (n about 1.6) / substrate."""
    n = np.array([1.0, N_FILM, 1.6, substrate], dtype=complex)
    d = [0.0, thickness, interlayer]
    c = np.sqrt(1 - (np.sin(INCIDENCE) / n) ** 2)
    result = []
    for pol in "ps":
        total = None
        for j in (2, 1, 0):
            if pol == "p":
                a, b = n[j + 1] * c[j], n[j] * c[j + 1]
            else:
                a, b = n[j] * c[j], n[j + 1] * c[j + 1]
            r = (a - b) / (a + b)
            if total is None:
                total = r
            else:
                phase = np.exp(4j*np.pi*n[j+1]*c[j+1]*d[j+1]/WAVELENGTH)
                total = (r + total * phase) / (1 + r * total * phase)
        result.append(total)
    return result


def z_from_reflection(rp, rs):
    t, tp = abs(rp / rs), np.tan(POL)
    cos_delta = np.cos(np.angle(rp / rs))
    return (t**2 - tp**2 + 2j * t * cos_delta * tp) / (t**2 + tp**2)


def psi_delta(z):
    psi = np.arctan(np.sqrt((1 + z.real) / (1 - z.real)) * np.tan(POL))
    return np.degrees([psi, np.arccos(z.imag / np.sqrt(1 - z.real**2))])


def fitted_thickness(z):
    def residual(p):
        diff = z_from_reflection(*reflection(p[0])) - z
        return [diff.real, diff.imag]
    return least_squares(residual, [THICKNESS + 0.5], jac="3-point",
                         xtol=1e-13, ftol=1e-13, gtol=1e-13).x[0]


RP, RS = reflection(THICKNESS)


def ideal(A):
    """Signal from the field passed by the analyser, mean value one."""
    field = RP*np.cos(POL)*np.cos(A) + RS*np.sin(POL)*np.sin(A)
    mean = (abs(RP*np.cos(POL))**2 + abs(RS*np.sin(POL))**2) / 2
    return abs(field)**2 / mean


def spot(A, wedge=WEDGE, chi=CHI):
    """Vector refraction at the exit face, then flight to the detector."""
    az = A + chi + np.pi                 # exit normal leans to the thin side
    normal = np.array([np.sin(wedge)*np.cos(az), np.sin(wedge)*np.sin(az),
                       np.cos(wedge) + 0*az])
    ci = normal[2]
    ct = np.sqrt(1 - N_WEDGE**2 * (1 - ci**2))
    ray = (ct - N_WEDGE * ci) * normal
    ray[2] += N_WEDGE
    return DISTANCE * ray[:2] / ray[2]


def signal(A, wedge=WEDGE, chi=CHI, centre=CENTRE):
    xy = centre[:, None] + spot(A, wedge, chi)
    return ideal(A) * np.exp(-0.5*np.sum((xy / WIDTHS[:, None])**2, axis=0))


NODES, WEIGHTS = np.polynomial.legendre.leggauss(160)


def average(f, k, start=0.0, length=TURN):
    A = start + length * (NODES + 1) / 2
    return np.sum(WEIGHTS * f(A) * np.exp(1j * k * A)) / 2


def analyse(f, start=0.0, length=TURN):
    return 2*average(f, 2, start, length) / average(f, 0, start, length)


def analyse_samples(f, count):
    A = TURN * np.arange(count) / count
    return 2 * np.sum(f(A) * np.exp(2j * A)) / np.sum(f(A))


# ---- sample and ideal signal ------------------------------------------
z = z_from_reflection(RP, RS)
assert abs(analyse(ideal) - z) < 1e-12
psi0, delta0 = psi_delta(z)
assert abs(np.tan(np.radians(psi0)) - abs(RP / RS)) < 1e-12
assert abs(np.cos(np.radians(delta0)) - np.cos(np.angle(RP/RS))) < 1e-12
# characteristic-matrix calculation of the same film
cosines = [np.sqrt(1 - (np.sin(INCIDENCE)/n)**2 + 0j)
           for n in (1.0, N_FILM, N_GE)]
for pol, expected in (("p", RP), ("s", RS)):
    y = [n / c if pol == "p" else n * c
         for n, c in zip((1.0, N_FILM, N_GE), cosines)]
    ph = TURN * N_FILM * cosines[1] * THICKNESS / WAVELENGTH
    E = np.cos(ph) - 1j * np.sin(ph) * y[2] / y[1]
    H = -1j * y[1] * np.sin(ph) + np.cos(ph) * y[2]
    r = (y[0]*E - H) / (y[0]*E + H)
    assert abs((-r if pol == "p" else r) - expected) < 1e-12
assert abs(fitted_thickness(z) - THICKNESS) < 1e-6

# ---- circle on the detector and its modulation ------------------------
radius = DISTANCE * (N_WEDGE - 1) * WEDGE
test_A = np.linspace(0, TURN, 13)
circle = radius * np.array([np.cos(test_A + CHI), np.sin(test_A + CHI)])
assert np.max(abs(spot(test_A) - circle)) < 1e-4 * radius
gradient = -CENTRE / WIDTHS**2
curvature = np.outer(gradient, gradient) - np.diag(1 / WIDTHS**2)
m = radius * np.hypot(*gradient)
phi = np.arctan2(gradient[1], gradient[0]) - CHI


def pure(A, depth=m):
    return ideal(A) * (1 + depth * np.cos(A - phi))


# ---- odd harmonics and absence of bias --------------------------------
u1 = m/2 * (np.exp(-1j*phi) + np.conj(z)*np.exp(1j*phi)/2)
u3 = m/4 * np.conj(z) * np.exp(-1j*phi)
assert abs(average(pure, -1) - u1) < 1e-13
assert abs(average(pure, -3) - u3) < 1e-13
assert max(abs(average(pure, -k)) for k in (4, 5, 6)) < 1e-13
for depth in (m, 0.3, 0.9):
    assert abs(analyse(lambda A: pure(A, depth)) - z) < 1e-12
full_dc = average(signal, 0).real
first = 2 * abs(average(signal, -1)) / full_dc
third = 2 * abs(average(signal, -3)) / full_dc
m_from_third = 2 * third / abs(z)
assert abs(first / (2*abs(u1)) - 1) < 0.01
assert abs(m_from_third / m - 1) < 0.01
additive = lambda A: ideal(A) + m * np.cos(A - phi)
assert abs(average(additive, -3)) < 1e-13

# ---- records of an odd number of half-turns ---------------------------


def half_turn_bias(start, J=1, linear=False):
    W = lambda k: 2j * np.exp(1j*k*start) / (k*np.pi*J)
    D = 2 * (u1*W(1) + u3*W(3)).real
    N = u1*W(3) + u3*W(5) + np.conj(u1)*W(1) + np.conj(u3)*W(-1)
    return (2*N - z*D) / (1 if linear else 1 + D)


for start in (0.0, 0.7, 2.0):
    for J in (1, 3, 5):
        direct = analyse(pure, start, J*np.pi) - z
        assert abs(direct - half_turn_bias(start, J)) < 1e-12
z_half = analyse(signal, 0.0, np.pi)
z_next = analyse(signal, np.pi, np.pi)
z_whole = analyse(signal)
bias_half, bias_next, bias_whole = z_half - z, z_next - z, z_whole - z
linear = half_turn_bias(0.0, linear=True)
assert abs((z_half - z_next)/2 - linear) < 0.02 * abs(linear)

# ---- second-order bias of whole turns ---------------------------------


def curvature_bias(h):
    w = radius**2/4 * (h[0, 0]-h[1, 1]+2j*h[0, 1]) * np.exp(-2j*CHI)
    return w - z * (w * np.conj(z)).real / 2


second = curvature_bias(curvature)
assert abs(bias_whole - second) < 0.02 * abs(second)
thin = lambda A: signal(A, wedge=WEDGE/2)
ratio_whole = abs(bias_whole) / abs(analyse(thin) - z)
ratio_half = abs(bias_half) / abs(analyse(thin, 0.0, np.pi) - z)
assert abs(ratio_whole - 4) < 0.05 and abs(ratio_half - 2) < 0.2
centred = lambda A: signal(A, centre=np.zeros(2))
bias_centred = analyse(centred) - z
assert abs(average(centred, 1)) < 1e-12 > abs(average(centred, 3))
expected = curvature_bias(-np.diag(1 / WIDTHS**2))
assert abs(bias_centred - expected) < 0.02 * abs(expected)

# reversing the wedge changes nothing over whole turns, even when the
# detector saturates slightly; over half a turn it does matter
saturating = lambda f: (lambda A: f(A) * (1 - 0.05 * f(A)))
reverse = lambda A: signal(A, chi=CHI + np.pi)
assert abs(analyse(saturating(signal)) - analyse(saturating(reverse))) < 1e-12
assert abs(z_half - analyse(reverse, 0.0, np.pi)) > abs(linear)

# ---- equally spaced readings ------------------------------------------
for count in (6, 7, 8, 9, 16):
    assert abs(analyse_samples(pure, count) - z) < 1e-12
bias_five = analyse_samples(pure, 5) - z
assert abs(bias_five - 2*u3) < 1e-12

# ---- thickness errors and neglected effects ---------------------------
shift = lambda value: fitted_thickness(value) - THICKNESS
PREFERENCE, ECCENTRIC, SATURATION, BEAM = 1e-3, 1e-3, 1e-3, 0.5
preferring = lambda A: ideal(A) * (1 + PREFERENCE * np.cos(2*A))
z_preference = analyse(preferring)
assert abs(z_preference - z) > 0.3 * PREFERENCE


def encoder_cross(depth, eta):
    """Part of the bias that is odd in the modulation depth."""
    run = lambda q: analyse(lambda t: pure(t + eta*np.cos(t), q))
    return (run(depth) - run(-depth)) / 2


cross = encoder_cross(m, ECCENTRIC)
assert abs(encoder_cross(m, 2*ECCENTRIC) / cross - 2) < 0.02
assert abs(encoder_cross(2*m, ECCENTRIC) / cross - 2) < 0.02
z_saturated = analyse(lambda A: ideal(A) * (1 - SATURATION * ideal(A)))
gh_x, gh_w = np.polynomial.hermite.hermgauss(10)


def broad(A):
    return sum(wa * wb * signal(A, centre=CENTRE
                                + np.sqrt(2)*BEAM*np.array([xa, xb]))
               for xa, wa in zip(gh_x, gh_w) for xb, wb in zip(gh_x, gh_w))


z_broad = analyse(broad)
z_inter = z_from_reflection(*reflection(THICKNESS, interlayer=1.0))
z_index = z_from_reflection(*reflection(THICKNESS, substrate=N_GE + 0.1))


def show(label, value, unit="1", fmt=".5f"):
    print(f"{label}: {value:{fmt}} {unit}")


def show_z(label, value):
    print(f"{label} (alpha, beta): {value.real:+.3e}, {value.imag:+.3e} (1)")


show("wavelength", WAVELENGTH, "nm", ".0f")
show("incidence angle", np.degrees(INCIDENCE), "deg", ".0f")
show("polariser azimuth", np.degrees(POL), "deg", ".0f")
show("SiO2 index, rough", N_FILM, "1", ".2f")
print(f"Ge index n, k, rough: {N_GE.real:.1f}, {N_GE.imag:.1f} (1)")
show("SiO2 thickness", THICKNESS, "nm", ".1f")
show("Psi", psi0, "deg", ".3f")
show("Delta (0 to 180 branch)", delta0, "deg", ".3f")
show("alpha", z.real)
show("beta", z.imag)
show("wedge angle", WEDGE*1e3, "mrad", ".2f")
show("wedge index", N_WEDGE, "1", ".2f")
show("analyser-detector distance", DISTANCE, "mm", ".0f")
show("thick-side azimuth chi", np.degrees(CHI), "deg", ".0f")
print(f"circle centre x, y: {CENTRE[0]:.1f}, {CENTRE[1]:.1f} mm")
print(f"response widths x, y: {WIDTHS[0]:.1f}, {WIDTHS[1]:.1f} mm")
show("circle radius R", radius, "mm", ".4f")
print(f"relative gradient x, y: {gradient[0]:.4f}, {gradient[1]:.4f} 1/mm")
show("modulation depth m", m)
show("modulation phase phi", np.degrees(phi) % 360, "deg", ".2f")
show("first-harmonic amplitude / mean", first)
show("third-harmonic amplitude / mean", third)
show("m recovered from third harmonic", m_from_third)
show_z("half-turn bias, 0 to 180 deg", bias_half)
show_z("half-turn bias, 180 to 360 deg", bias_next)
show_z("half-turn bias, linear formula", linear)
show_z("whole-turn bias", bias_whole)
show_z("whole-turn bias, curvature formula", second)
show("half-turn bias ratio, full/half wedge", ratio_half, "1", ".3f")
show("whole-turn bias ratio, full/half wedge", ratio_whole, "1", ".3f")
show_z("whole-turn bias, centred circle", bias_centred)
show_z("five-reading bias, pure modulation", bias_five)
for name, value in (("half-turn", z_half), ("whole-turn", z_whole)):
    dpsi, ddelta = psi_delta(value) - np.array([psi0, delta0])
    print(f"{name} error Psi, Delta: {dpsi:+.4f}, {ddelta:+.4f} deg")
    show(f"{name} thickness error", shift(value), "nm", "+.4f")
print("Neglected effects, as thickness errors:")
show("detector polarisation preference 0.001 along p", shift(z_preference),
     "nm", "+.4f")
show("encoder error (1 mrad) cos A times wedge", shift(z + cross),
     "nm", "+.6f")
show("detector saturation 0.001 at mean signal", shift(z_saturated),
     "nm", "+.4f")
show("whole-turn error with 0.5 mm rms beam", shift(z_broad), "nm", "+.4f")
show("GeO2 interlayer 1 nm, index 1.6", shift(z_inter), "nm", "+.3f")
show("Ge index n higher by 0.1", shift(z_index), "nm", "+.3f")
print("tests ok")
```

It prints:

```
wavelength: 633 nm
incidence angle: 70 deg
polariser azimuth: 45 deg
SiO2 index, rough: 1.46 1
Ge index n, k, rough: 5.5, 0.7 (1)
SiO2 thickness: 50.0 nm
Psi: 29.634 deg
Delta (0 to 180 branch): 101.978 deg
alpha: -0.51102 1
beta: -0.17839 1
wedge angle: 1.00 mrad
wedge index: 1.50 1
analyser-detector distance: 200 mm
thick-side azimuth chi: 70 deg
circle centre x, y: 0.5, 0.3 mm
response widths x, y: 2.0, 3.0 mm
circle radius R: 0.1000 mm
relative gradient x, y: -0.1250, -0.0333 1/mm
modulation depth m: 0.01294 1
modulation phase phi: 124.93 deg
first-harmonic amplitude / mean: 0.01540 1
third-harmonic amplitude / mean: 0.00350 1
m recovered from third harmonic: 0.01293 1
half-turn bias, 0 to 180 deg (alpha, beta): -2.936e-03, -5.205e-03 (1)
half-turn bias, 180 to 360 deg (alpha, beta): +3.411e-03, +5.636e-03 (1)
half-turn bias, linear formula (alpha, beta): -3.173e-03, -5.420e-03 (1)
whole-turn bias (alpha, beta): +2.104e-04, +1.695e-04 (1)
whole-turn bias, curvature formula (alpha, beta): +2.104e-04, +1.695e-04 (1)
half-turn bias ratio, full/half wedge: 1.951 1
whole-turn bias ratio, full/half wedge: 4.000 1
whole-turn bias, centred circle (alpha, beta): +2.211e-04, +2.075e-04 (1)
five-reading bias, pure modulation (alpha, beta): +2.839e-03, +2.049e-03 (1)
half-turn error Psi, Delta: -0.0980, +0.3805 deg
half-turn thickness error: -0.4687 nm
whole-turn error Psi, Delta: +0.0070, -0.0133 deg
whole-turn thickness error: +0.0204 nm
Neglected effects, as thickness errors:
detector polarisation preference 0.001 along p: +0.0361 nm
encoder error (1 mrad) cos A times wedge: +0.000350 nm
detector saturation 0.001 at mean signal: +0.0295 nm
whole-turn error with 0.5 mm rms beam: +0.0188 nm
GeO2 interlayer 1 nm, index 1.6: +1.161 nm
Ge index n higher by 0.1: -0.196 nm
tests ok
```
